# Transient and adiabatic chirp, and the FM to IM ratio

I want the optical frequency of a directly modulated laser as a functional of its photon density alone. The small-signal ratio of frequency to intensity modulation then follows by linearisation.

## Premises and conventions

1. The laser runs in a single mode, with uniform carrier density $N$ and photon density $S$. The output power is proportional to $S$.
2. The wave is written as $\exp[i(\omega t-kz)]$, with material index $n'+in''$. Positive $n''$ then means gain, and the uncompressed power gain per length is $g=2\omega n''/c$.
3. The linewidth enhancement factor is
$$\alpha=-\frac{\partial n'/\partial N}{\partial n''/\partial N},$$
with derivatives at fixed $\omega$. I take $\alpha>0$ and constant over the carrier excursion.
4. The grating holds the real propagation constant $k'$ of the mode fixed, and the mode frequency follows $N$ without delay.
5. Gain compression divides the gain by $1+\varepsilon S$ and leaves the index unchanged. The index therefore depends on $N$, but not directly on $S$.
6. The confinement factor $\Gamma$, group velocity $v_g$, photon lifetime $\tau_p$ and spontaneous emission rate into the mode per volume $R_{sp}$ are constants.

With $G(N)=\Gamma v_g g(N)$, the photon balance is
$$\frac{dS}{dt}=\left[\frac{G(N)}{1+\varepsilon S}-\frac1{\tau_p}\right]S+R_{sp}.\tag{1}$$

I count the frequency shift $\Delta\nu$ from the mode frequency at the density $N_{th}$ where $G(N_{th})=1/\tau_p$.

## From carriers to frequency

A change of $N$ alters the material index by $\delta n'$ and the modal index by $\Gamma\,\delta n'$. Since $\partial k'/\partial\omega=1/v_g$ and $k'$ is fixed, to first order
$$0=\frac{\delta\omega}{v_g}+\frac{\omega}{c}\,\Gamma\,\delta n'.$$

The definition of $\alpha$ gives $\delta n'=-\alpha\,\delta n''$, and the definition of gain gives $\delta n''=c\,\delta g/(2\omega)$. Substituting both,
$$\delta\omega=\frac{\alpha}{2}\,\Gamma v_g\,\delta g.$$

Measured from $N_{th}$, the gain change is $\Gamma v_g\,\delta g=G(N)-1/\tau_p$. With $\delta\omega=2\pi\Delta\nu$,
$$\Delta\nu=\frac{\alpha}{4\pi}\left[G(N)-\frac1{\tau_p}\right].\tag{2}$$

More carriers raise the frequency. The gain in (2) is the uncompressed one, by premise 5.

## Eliminating the carrier density

I divide (1) by $S$ and solve for the uncompressed gain:
$$G(N)=(1+\varepsilon S)\left[\frac1{\tau_p}+\frac{d\ln S}{dt}-\frac{R_{sp}}{S}\right].$$

Inserting this in (2) and multiplying out, the two terms $1/\tau_p$ cancel:
$$\Delta\nu=\frac{\alpha}{4\pi}\left[\frac{d\ln S}{dt}+\frac{\varepsilon S}{\tau_p}-\frac{R_{sp}}{S}+\varepsilon\left(\frac{dS}{dt}-R_{sp}\right)\right].\tag{3}$$

The last bracket equals $\varepsilon S$ times the sum of the first and third terms. For $\varepsilon S\ll1$ I drop it and obtain
$$\boxed{\Delta\nu=\frac{\alpha}{4\pi}\left[\frac{d\ln S}{dt}+\frac{\varepsilon S}{\tau_p}-\frac{R_{sp}}{S}\right]}\tag{4}$$

The first term is the transient chirp: it vanishes when the power is steady. The second is the adiabatic chirp: it follows the instantaneous power and separates the frequencies of two steady levels. The carrier rate equation was not needed, because the drive current enters (4) through $S(t)$.

## Small-signal modulation

I now impose a tone of frequency $f=\omega/2\pi$,
$$S=S_0(1+m\cos\omega t),\qquad m\ll1.$$

To first order in $m$, the terms of (4) vary as
$$\frac{d\ln S}{dt}\to-m\omega\sin\omega t,\qquad
\frac{\varepsilon S}{\tau_p}\to\frac{\varepsilon S_0}{\tau_p}m\cos\omega t,\qquad
-\frac{R_{sp}}S\to\frac{R_{sp}}{S_0}m\cos\omega t.$$

The last two have the same phase. Spontaneous emission can thus be neglected when $R_{sp}/S_0\ll\varepsilon S_0/\tau_p$, which I assume from here on. With
$$2\pi f_c=\frac{\varepsilon S_0}{\tau_p},\tag{5}$$
the oscillating part of the frequency is
$$\delta\nu=\frac{\alpha m}{2}\left[f_c\cos\omega t-f\sin\omega t\right]
=\frac{\alpha m}{2}\sqrt{f^2+f_c^2}\,\cos(\omega t+\psi),\qquad \tan\psi=\frac f{f_c}.\tag{6}$$

The second form follows from $\cos(\omega t+\psi)=\cos\psi\cos\omega t-\sin\psi\sin\omega t$, with $\psi$ between 0 and $\pi/2$. The frequency modulation leads the intensity modulation by $\psi$.

The phase index $\beta$ is the peak phase deviation in radians. A phase $\beta\sin(\omega t+\psi)$ has the frequency deviation $\beta f\cos(\omega t+\psi)$, so $\beta$ is the amplitude in (6) divided by $f$:
$$\boxed{\frac{2\beta}{m}=\alpha\sqrt{1+\left(\frac{f_c}{f}\right)^2}}\tag{7}$$

Two limits separate the mechanisms:

- For $f\gg f_c$, the ratio $2\beta/m$ tends to $\alpha$. This is the transient part.
- For $f\ll f_c$, the peak frequency deviation $\beta f$ tends to $\alpha m f_c/2$, independent of $f$. This is the adiabatic part.

### Check on the dropped term

If I linearise (3) instead of (4), still without $R_{sp}$, the term $\varepsilon\,dS/dt$ adds $-\varepsilon S_0m\omega\sin\omega t$. The sine amplitude is multiplied by $1+\varepsilon S_0$, and
$$\left.\frac{2\beta}{m}\right|_{(3)}=\alpha\sqrt{(1+\varepsilon S_0)^2+\left(\frac{f_c}{f}\right)^2}.\tag{8}$$

Since $1+\varepsilon S_0>1$, this lies above (7), but by a factor smaller than $1+\varepsilon S_0$. The condition $\varepsilon S_0\ll1$ therefore controls the error at every modulation frequency.

## Illustration: a DFB laser under NRZ drive

I take a model DFB laser at 1550 nm with a bit rate of 10 Gb/s. Its assumed parameters are:

| Quantity | Assumed value |
|---|---|
| $\alpha$ | 3 |
| $\varepsilon$ | 2 × 10⁻¹⁷ $\mathrm{cm^3}$ |
| $\tau_p$ | 2 ps |
| Photon density of a zero, $S_L$ | 10¹⁵ $\mathrm{cm^{-3}}$ |
| Photon density of a one, $S_H$ | 4 × 10¹⁵ $\mathrm{cm^{-3}}$ |
| Edge duration $t_r$ | 40 ps |

I also set $R_{sp}=0$ in this model.

**Small tone at the mean level.** The mean density is $S_0=(S_L+S_H)/2=$ 2.50 × 10¹⁵ $\mathrm{cm^{-3}}$, so $\varepsilon S_0=$ 0.0500. Equation (5) gives $f_c=$ 3.98 GHz. An alternating bit pattern repeats every two bits, so I put the tone at its fundamental, $f=$ 5.00 GHz. Equation (7) then gives
$$\frac{2\beta}{m}=\alpha\sqrt{1+(f_c/f)^2},$$
with the value 3.83; equation (8) gives 3.95. The frequency modulation leads by 51.5 degrees. For a chosen intensity index $m=$ 0.05, (7) yields $\beta=$ 0.0958 rad and a peak frequency deviation of 0.479 GHz.

**The full NRZ swing.** Here $m$ is not small, so I return to (4). Between the settled levels the frequency differs by
$$\Delta\nu_{ad}=\frac{\alpha}{4\pi}\,\frac{\varepsilon(S_H-S_L)}{\tau_p},$$
which is 7.16 GHz. The one has the higher frequency. From $\lambda=c/\nu$, its vacuum wavelength is shorter by $\lambda^2\Delta\nu_{ad}/c=$ 57.4 pm, to first order in the shift.

For the rising edge I assume
$$S(t)=S_0\left[1+M\sin\frac{\pi t}{t_r}\right],\qquad -\frac{t_r}2\le t\le\frac{t_r}2,\qquad M=\frac{S_H-S_L}{S_H+S_L}.$$

With $\theta=\pi t/t_r$, the transient term is
$$\Delta\nu_{tr}=\frac{\alpha}{4t_r}\,\frac{M\cos\theta}{1+M\sin\theta}.$$

Setting its derivative to zero gives $\sin\theta=-M$, where $\cos\theta=\sqrt{1-M^2}$. The peak is therefore
$$\Delta\nu_{tr,max}=\frac{\alpha}{4t_r}\,\frac{M}{\sqrt{1-M^2}},$$
or 14.1 GHz, larger than the adiabatic step. On a time-reversed falling edge the transient term changes sign, whereas the adiabatic term still follows $S$.

Integrating $2\pi\Delta\nu_{tr}$ over the rising edge gives the phase $(\alpha/2)\ln(S_H/S_L)=$ 2.08 rad, which depends on the two levels but not on the edge shape. By (3), the dropped term would multiply the transient chirp by $1+\varepsilon S$, which is at most 1.08 during this edge.